# Silicon's indirect gap under compression: volume and slope of the pseudopotential: verification in Python

```python
"""Indirect gap of silicon under a 1% smaller lattice constant (local EPM).

Result under test: for a -> (1-eta)*a, to first order in eta,
    change of gap = eta*(2*T + 3*U + S)
T : kinetic-energy difference, conduction minimum minus valence top (Ry)
U : sum over shells of g_s*V_s,  S : sum over shells of g_s*D_s
V_s : form factor (Ry), normalized to the atomic volume a^3/8
g_s : derivative of the gap with respect to V_s
D_s : q*dV/dq at the shell radius (Ry)
3*eta*U is the inverse-volume part, eta*S the slope part, 2*eta*T kinetic.
Wave vectors are in units of 2*pi/a; energies are in Ry.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

BOHR = const.physical_constants["Bohr radius"][0]
RY_EV = const.physical_constants["Rydberg constant times hc in eV"][0]
SHELLS = np.array([3.0, 8.0, 11.0])
V0 = np.array([-0.21, 0.04, 0.08])
A_NM = 0.543
A = A_NM * 1e-9 / BOHR
KIN0 = (2 * np.pi / A) ** 2
ETA = 0.01


def make_basis(cutoff):
    """Reciprocal vectors with |G|^2 <= cutoff and the three shell matrices."""
    n = int(np.sqrt(cutoff)) + 1
    r = range(-n, n + 1)
    g = np.array([(h, k, l) for h in r for k in r for l in r
                  if h % 2 == k % 2 == l % 2
                  and h * h + k * k + l * l <= cutoff])
    d = g[:, None, :] - g[None, :, :]
    norm2 = (d ** 2).sum(axis=-1)
    structure = np.cos(np.pi / 4 * d.sum(axis=-1))
    mats = np.array([np.where(norm2 == int(s), structure, 0.0)
                     for s in SHELLS])
    return g, mats


def hamiltonian(k, kin, v, basis):
    g, mats = basis
    h = np.tensordot(v, mats, axes=1)
    h[np.diag_indices(len(g))] += kin * ((g + np.asarray(k)) ** 2).sum(axis=1)
    return h


def edge_pair(k, kin, v, basis):
    """Energies of the fourth and fifth bands at k."""
    return eigh(hamiltonian(k, kin, v, basis), eigvals_only=True,
                subset_by_index=[3, 4])


def find_gap(kin, v, basis):
    """Gap from the valence top at Gamma to the minimum on Gamma-X."""
    top = edge_pair((0, 0, 0), kin, v, basis)[0]
    res = minimize_scalar(lambda x: edge_pair((x, 0, 0), kin, v, basis)[1],
                          bounds=(0.6, 0.99), method="bounded",
                          options={"xatol": 1e-6})
    return res.fun - top, res.x, top, res.fun


def sensitivities(kin, v, k_min, basis):
    """Kinetic difference T and the derivatives g_s from eigenvectors."""
    g, mats = basis
    _, c = eigh(hamiltonian((k_min, 0, 0), kin, v, basis),
                subset_by_index=[4, 4])
    e_val, w = eigh(hamiltonian((0, 0, 0), kin, v, basis),
                    subset_by_index=[1, 3])
    assert np.ptp(e_val) < 1e-9   # threefold degenerate valence top
    kc = ((g + np.array([k_min, 0, 0])) ** 2).sum(axis=1)
    kv = (g ** 2).sum(axis=1)
    t = kin * (kc @ c[:, 0] ** 2 - kv @ (w ** 2).sum(axis=1) / 3)
    gs = np.array([c[:, 0] @ m @ c[:, 0] - np.sum(w * (m @ w)) / 3
                   for m in mats])
    return t, gs


def strained(eta, slope, kinetic=True, volume=True, tangent=True):
    """Kinetic unit and form factors at a*(1-eta), chosen channels only."""
    lam = 1 - eta
    v = V0 + (slope * (1 / lam - 1) if tangent else 0.0)
    return (KIN0 / lam ** 2 if kinetic else KIN0,
            v / lam ** 3 if volume else v)


# ---- form-factor rule tested on an explicit crystal of Gaussian atoms ----
def crystal_coefficients(a, width, n=20):
    """Fourier coefficients on three shells from a real-space grid."""
    x = np.arange(n) * a / n
    fcc = np.array([(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)])
    total = np.zeros((n, n, n))
    for site in np.vstack([fcc + 0.125, fcc - 0.125]):
        f = [sum(np.exp(-((x - (p + m) * a) / width) ** 2)
                 for m in range(-2, 3)) for p in site]
        total -= np.einsum("i,j,k->ijk", *f)
    c = np.fft.fftn(total) / n ** 3
    return np.array([c[1, 1, 1], c[2, 2, 0], c[3, 1, 1]]).real


width, step = 1.6, 1e-3
q2 = KIN0 * SHELLS
v_gauss = -(np.pi ** 1.5) * width ** 3 * np.exp(-q2 * width ** 2 / 4) \
    / (A ** 3 / 8)
d_gauss = -q2 * width ** 2 / 2 * v_gauss
phase = np.cos(np.pi / 4 * np.array([3, 4, 5]))
assert np.allclose(crystal_coefficients(A, width), phase * v_gauss, atol=1e-10)
numeric = (crystal_coefficients(A * (1 - step), width)
           - crystal_coefficients(A * (1 + step), width)) / (2 * step)
rule_error = np.max(np.abs(numeric - phase * (3 * v_gauss + d_gauss)))
assert rule_error < 1e-4   # central-difference error of order step^2

# ---- curves through the three form factors, and their slopes ----
parabola = np.polyfit(SHELLS, V0, 2)
D = 2 * SHELLS * np.polyval(np.polyder(parabola), SHELLS)
q_red = np.sqrt(SHELLS)
D_q = q_red * np.polyval(np.polyder(np.polyfit(q_red, V0, 2)), q_red)
k_fermi = (3 * np.pi ** 2 * 32 / A ** 3) ** (1 / 3)
v_zero = -2 / 3 * k_fermi ** 2      # long-wave limit of a screened ion
cubic = np.polyfit(np.append(0.0, SHELLS), np.append(v_zero, V0), 3)
D_cubic = 2 * SHELLS * np.polyval(np.polyder(cubic), SHELLS)

# ---- gap and first-order contributions ----
basis = make_basis(35)
gap0, k0, top0, bottom0 = find_gap(KIN0, V0, basis)
T, g_s = sensitivities(KIN0, V0, k0, basis)
U, S = g_s @ V0, g_s @ D
first = ETA * np.array([2 * T, 3 * U, S])

# strain derivatives by diagonalization with a re-minimized wave vector
channels = [(True, False, False), (False, True, False), (False, False, True),
            (True, True, True)]
expected = [2 * T, 3 * U, S, 2 * T + 3 * U + S]
derivative_error = 0.0
for flags, formula in zip(channels, expected):
    plus = find_gap(*strained(step, D, *flags), basis)[0]
    minus = find_gap(*strained(-step, D, *flags), basis)[0]
    derivative_error = max(derivative_error,
                           abs((plus - minus) / (2 * step) - formula))
assert derivative_error < 2e-4   # Ry per unit strain, order step^2

# ---- finite one-percent compression ----
finite = [find_gap(*strained(ETA, D, *f), basis)[0] - gap0 for f in channels]
kin1, v1 = strained(ETA, D)
gap1, k1, top1, bottom1 = find_gap(kin1, v1, basis)
frozen = edge_pair((k0, 0, 0), kin1, v1, basis)[1] - top1
assert 0 <= frozen - gap1 + 1e-10 and frozen - gap1 < 5e-5
lam = 1 - ETA
v_curve = np.polyval(parabola, SHELLS / lam ** 2) / lam ** 3
curve_total = find_gap(kin1, v_curve, basis)[0] - gap0

# band edges lie where assumed, before and after compression
grid = np.arange(9) / 8
wedge = [(x, y, z) for x in grid for y in grid for z in grid
         if x >= y >= z and x + y + z <= 1.5]
for kin, v, top, bottom in [(KIN0, V0, top0, bottom0),
                            (kin1, v1, top1, bottom1)]:
    pairs = np.array([edge_pair(k, kin, v, basis) for k in wedge])
    assert pairs[:, 0].max() < top + 1e-8
    assert pairs[:, 1].min() > bottom - 1e-8

# ---- convergence with the plane-wave basis ----
big = make_basis(56)
gap_big, k_big, _, _ = find_gap(KIN0, V0, big)
T_big, g_big = sensitivities(KIN0, V0, k_big, big)
first_big = ETA * np.array([2 * T_big, 3 * g_big @ V0, g_big @ D])
assert abs(gap_big - gap0) < 5e-4
assert np.max(np.abs(first_big - first)) < 5e-5


# ---- neglected change of screening, free-electron estimate ----
def lindhard(q, kf):
    x = q / (2 * kf)
    f = 0.5 + (1 - x * x) / (4 * x) * np.log(np.abs((1 + x) / (1 - x)))
    return 1 + 4 * kf / np.pi / q ** 2 * f


q_phys = np.sqrt(q2)
ratio = lindhard(q_phys, k_fermi) / lindhard(q_phys, k_fermi / lam)
rescreen = g_s @ (V0 * (ratio - 1))
BULK_GPA = 100.0                     # rough size for silicon
pressure = BULK_GPA * (1 - lam ** 3)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("lattice constant (rough input)", A_NM, "nm")
show("lattice constant in atomic units", A, "bohr")
show("kinetic unit (2pi/a)^2", KIN0, "Ry", 5)
print("plane waves, main and large basis:", len(basis[0]), len(big[0]))
for i, s in enumerate(SHELLS):
    print(f"shell {s:.0f}: V = {V0[i]:.3f} Ry, D = q dV/dq = {D[i]:.4f} Ry,"
          f" g = dEg/dV = {g_s[i]:.4f}")
    print(f"  first-order dV: volume {3e3*ETA*V0[i]:.3f} mRy,"
          f" slope {1e3*ETA*D[i]:.3f} mRy; updated V = {v1[i]:.5f} Ry")
    print(f"  gap change: volume {3e3*ETA*g_s[i]*V0[i]:.3f} mRy,"
          f" slope {1e3*ETA*g_s[i]*D[i]:.3f} mRy")
show("model indirect gap before", gap0 * 1e3, "mRy")
show("model indirect gap before, converted", gap0 * RY_EV, "eV")
show("model indirect gap after", gap1 * 1e3, "mRy")
show("conduction minimum before", k0, "(2pi/a)", 4)
show("conduction minimum after", k1, "(2pi/a')", 4)
show("T, kinetic difference", T, "Ry", 5)
show("U, potential difference", U, "Ry", 5)
show("S, slope sum", S, "Ry", 5)
names = ["kinetic", "volume", "slope"]
for name, value in zip(names, first):
    print(f"first-order {name} part: {value*1e3:.3f} mRy"
          f" = {value*RY_EV*1e3:.1f} meV")
show("first-order sum", first.sum() * 1e3, "mRy")
for name, value in zip(names, finite):
    show(f"finite 1%, {name} channel alone", value * 1e3, "mRy")
show("finite 1%, sum of single channels", sum(finite[:3]) * 1e3, "mRy")
print(f"finite 1%, all together: {finite[3]*1e3:.3f} mRy"
      f" = {finite[3]*RY_EV*1e3:.1f} meV")
show("same, full parabola instead of tangent", curve_total * 1e3, "mRy")
show("error if minimum is frozen at old k", (frozen - gap1) * 1e3, "mRy", 4)
show("V(0) = -2/3 E_F used in the cubic", v_zero, "Ry", 4)
for name, d in [("parabola in q", D_q), ("cubic in q^2 with V(0)", D_cubic)]:
    print(f"{name}: D = {d[0]:.4f}, {d[1]:.4f}, {d[2]:.4f} Ry;"
          f" slope part {1e3*ETA*g_s@d:.3f} mRy")
print("screening change of V, shells 3, 8, 11:",
      ", ".join(f"{100*(r-1):.3f}" for r in ratio), "%")
show("neglected rescreening effect on gap", rescreen * 1e3, "mRy")
show("bulk modulus (rough input)", BULK_GPA, "GPa", 0)
show("rough pressure for 1% compression", pressure, "GPa", 1)
show("basis shift of gap", (gap_big - gap0) * 1e3, "mRy", 4)
print("basis shift of kinetic, volume, slope parts:",
      ", ".join(f"{x*1e3:.5f}" for x in first_big - first), "mRy")
print(f"largest strain-derivative mismatch: {derivative_error:.1e} Ry")
print(f"largest form-factor-rule mismatch: {rule_error:.1e} Ry")
print("checks complete")
```

It prints:

```
lattice constant (rough input): 0.543 nm
lattice constant in atomic units: 10.261 bohr
kinetic unit (2pi/a)^2: 0.37494 Ry
plane waves, main and large basis: 229 459
shell 3: V = -0.210 Ry, D = q dV/dq = 0.4375 Ry, g = dEg/dV = -1.7247
  first-order dV: volume -6.300 mRy, slope 4.375 mRy; updated V = -0.21187 Ry
  gap change: volume 10.866 mRy, slope -7.546 mRy
shell 8: V = 0.040 Ry, D = q dV/dq = 0.4333 Ry, g = dEg/dV = 0.6599
  first-order dV: volume 1.200 mRy, slope 4.333 mRy; updated V = 0.04574 Ry
  gap change: volume 0.792 mRy, slope 2.859 mRy
shell 11: V = 0.080 Ry, D = q dV/dq = -0.0092 Ry, g = dEg/dV = 1.9370
  first-order dV: volume 2.400 mRy, slope -0.092 mRy; updated V = 0.08235 Ry
  gap change: volume 4.649 mRy, slope -0.178 mRy
model indirect gap before: 60.289 mRy
model indirect gap before, converted: 0.820 eV
model indirect gap after: 62.029 mRy
conduction minimum before: 0.8537 (2pi/a)
conduction minimum after: 0.8554 (2pi/a')
T, kinetic difference: -0.48325 Ry
U, potential difference: 0.54354 Ry
S, slope sum: -0.48636 Ry
first-order kinetic part: -9.665 mRy = -131.5 meV
first-order volume part: 16.306 mRy = 221.9 meV
first-order slope part: -4.864 mRy = -66.2 meV
first-order sum: 1.778 mRy
finite 1%, kinetic channel alone: -9.819 mRy
finite 1%, volume channel alone: 16.619 mRy
finite 1%, slope channel alone: -4.887 mRy
finite 1%, sum of single channels: 1.913 mRy
finite 1%, all together: 1.740 mRy = 23.7 meV
same, full parabola instead of tangent: 1.209 mRy
error if minimum is frozen at old k: 0.0013 mRy
V(0) = -2/3 E_F used in the cubic: -0.6108 Ry
parabola in q: D = 0.5700, 0.3591, 0.1225 Ry; slope part -5.090 mRy
cubic in q^2 with V(0): D = 0.5655, 0.3053, 0.2724 Ry; slope part -2.462 mRy
screening change of V, shells 3, 8, 11: -0.623, -0.529, -0.455 %
neglected rescreening effect on gap: -3.101 mRy
bulk modulus (rough input): 100 GPa
rough pressure for 1% compression: 3.0 GPa
basis shift of gap: -0.0028 mRy
basis shift of kinetic, volume, slope parts: -0.00017, 0.00017, -0.00249 mRy
largest strain-derivative mismatch: 3.4e-06 Ry
largest form-factor-rule mismatch: 1.3e-07 Ry
checks complete
```
